# Acceptance ratio for grand-canonical insertion and deletion of lattice dimers: verification in Python

```python
"""Grand-canonical Monte Carlo of hard dimers on a lattice.

Result under test: if insertion draws one of all B bonds uniformly and
deletion draws one of the dimers present uniformly, with equal attempt
shares, then sampling the weight z**N requires
    A_insert(N) / A_delete(N+1) = z*B/(N+1).
z: activity per bond; B: number of bonds; N: dimers before insertion;
M: number of sites; F: number of bonds with both sites vacant.
Interactions multiply the ratio by exp(-beta*change of energy).
The example is a straight, CO2-like molecule held at two neighbouring sites.
Its binding energy is illustrative: straight CO2 on an oxide is bound by a
few tenths of an eV at most and would cover far fewer sites.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def open_patch(rows, columns):
    bonds = []
    for r in range(rows):
        for c in range(columns):
            if c + 1 < columns:
                bonds.append((r * columns + c, r * columns + c + 1))
            if r + 1 < rows:
                bonds.append((r * columns + c, (r + 1) * columns + c))
    return bonds


def torus(length):
    bonds = []
    for r in range(length):
        for c in range(length):
            site = r * length + c
            bonds.append((site, r * length + (c + 1) % length))
            bonds.append((site, ((r + 1) % length) * length + c))
    return bonds


def list_states(bonds):
    """All dimer sets, as (bit mask of bonds used, bit mask of sites filled)."""
    states = [(0, 0)]
    for b, (i, j) in enumerate(bonds):
        pair = (1 << i) | (1 << j)
        states += [(d | (1 << b), s | pair) for d, s in states if not s & pair]
    return states


def describe(states, bonds):
    """Dimer number, vacant bonds and contacts between different dimers."""
    number = np.array([d.bit_count() for d, s in states])
    filled = np.array([s for d, s in states], dtype=np.int64)
    vacant = np.zeros(len(states), dtype=int)
    contacts = -number.copy()
    for i, j in bonds:
        pair = (1 << i) | (1 << j)
        vacant += (filled & pair) == 0
        contacts += (filled & pair) == pair
    return number, vacant, contacts


def metropolis(ratio):
    return min(1.0, ratio)


def barker(ratio):
    return ratio / (1.0 + ratio)


def stationary(states, bonds, ratio, accept=metropolis, insert_share=0.5):
    """Solve for the stationary law of the full transition matrix."""
    index = {d: k for k, (d, s) in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for k, (d, s) in enumerate(states):
        n = d.bit_count()
        for b, (i, j) in enumerate(bonds):
            if not s & ((1 << i) | (1 << j)):
                m = index[d | (1 << b)]
                r = ratio(k, m)
                matrix[k, m] = insert_share / len(bonds) * accept(r)
                matrix[m, k] = (1 - insert_share) / (n + 1) * accept(1 / r)
    matrix += np.diag(1 - matrix.sum(axis=1))
    equations = matrix.T - np.eye(len(states))
    equations[-1] = 1.0
    right = np.zeros(len(states))
    right[-1] = 1.0
    return np.linalg.solve(equations, right)


def same_law(law, weight):
    return np.allclose(law, weight / weight.sum(), rtol=1e-8, atol=1e-13)


# Exact Markov chains on a 3 x 4 open patch
bonds = open_patch(3, 4)
states = list_states(bonds)
number, vacant, contacts = describe(states, bonds)
B, M, z0, repulsion = len(bonds), 12, 0.8, 0.5
patch_states, patch_bonds = len(states), B


def correct(k, m):
    return z0 * B / (number[k] + 1)


def interacting(k, m):
    return correct(k, m) * math.exp(-repulsion * (contacts[m] - contacts[k]))


ideal = z0 ** number
assert same_law(stationary(states, bonds, correct), ideal)
assert same_law(stationary(states, bonds, correct, barker), ideal)
assert same_law(stationary(states, bonds, interacting),
                ideal * np.exp(-repulsion * contacts))
assert same_law(stationary(states, bonds,
                           lambda k, m: correct(k, m) * 0.7 / 0.3,
                           insert_share=0.3), ideal)
# Faulty rules, each with the wrong count in both acceptances:
# site count for bond count, and old N for N+1
site_law = stationary(states, bonds, lambda k, m: z0 * M / (number[k] + 1))
assert same_law(site_law, (z0 * M / B) ** number)
assert not same_law(site_law, ideal)
old_law = stationary(states, bonds, lambda k, m: z0 * B / max(number[k], 1))
assert same_law(old_law, np.maximum(number, 1) * ideal)
assert not same_law(old_law, ideal)

# A 2 x 2 square small enough to follow by hand, at z = 1
square = open_patch(2, 2)
square_states = list_states(square)
square_n = describe(square_states, square)[0]
square_good = np.bincount(square_n, stationary(
    square_states, square, lambda k, m: len(square) / (square_n[k] + 1)))
square_bad = np.bincount(square_n, stationary(
    square_states, square, lambda k, m: len(square) / max(square_n[k], 1)))
square_counts = np.bincount(square_n)
assert np.allclose(square_good, square_counts / square_counts.sum())

# Pair counting on a 4 x 4 torus
small_bonds = torus(4)
small_states = list_states(small_bonds)
small_n, small_vacant, small_contacts = describe(small_states, small_bonds)
counts = np.bincount(small_n)
vacant_sum = np.bincount(small_n, small_vacant)
for n in range(len(counts) - 1):
    assert round(vacant_sum[n]) == (n + 1) * counts[n + 1]


def log_partition(length, z):
    """Row-to-row transfer matrix for dimers on a periodic square lattice."""
    ring = list_states([(i, (i + 1) % length) for i in range(length)])
    masks = np.arange(2 ** length)
    row = np.zeros(len(masks))
    for d, s in ring:
        row += z ** d.bit_count() * ((masks & s) == s)
    size = np.array([m.bit_count() for m in range(2 ** length)])
    below, above = masks[:, None], masks[None, :]
    free = (2 ** length - 1) ^ (below | above)
    transfer = np.where((below & above) == 0,
                        float(z) ** size[None, :] * row[free], 0.0)
    return math.log(np.trace(np.linalg.matrix_power(transfer, length)))


def mean_dimers(length, z, h=1e-3):
    return (log_partition(length, z * math.exp(h))
            - log_partition(length, z * math.exp(-h))) / (2 * h)


def coverage(length, z):
    return 2 * mean_dimers(length, z) / length ** 2


# Activity of the gas, evaluated in atomic units
temperature, pressure_torr = 500.0, 1.0
spacing_nm, bond_nm = 0.30, 0.116
binding_ev, mode_ev, bend_ev = 1.10, 0.020, 0.083
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
kt_ev = const.k * temperature / const.e
beta = hartree / (const.k * temperature)
unit_mass = const.atomic_mass / const.m_e
mass = 44 * unit_mass
inertia = 2 * 16 * unit_mass * (bond_nm * 1e-9 / bohr) ** 2
pressure_pa = pressure_torr * const.torr
pressure = pressure_pa * bohr ** 3 / hartree
wavelength = math.sqrt(2 * math.pi * beta / mass)
q_rot = inertia / beta


def q_mode(energy_ev):
    return 1 / (1 - math.exp(-energy_ev / kt_ev))


fugacity = beta * pressure * wavelength ** 3 / q_rot
z = fugacity * q_mode(mode_ev) ** 5 * math.exp(binding_ev / kt_ev)

momentum = math.sqrt(mass / beta)
states_per_volume = momentum ** 3 * quad(
    lambda x: x * x * math.exp(-x * x / 2) / (2 * math.pi ** 2), 0, 15)[0]
assert abs(states_per_volume * wavelength ** 3 - 1) < 1e-7
even_levels = sum((2 * j + 1) * math.exp(-beta * j * (j + 1) / (2 * inertia))
                  for j in range(0, 600, 2))
# The classical rotor omits a relative correction of order beta/(6*inertia)
assert abs(even_levels / q_rot - 1) < 1e-3
mode_sum = sum(math.exp(-n * mode_ev / kt_ev) for n in range(500))
assert abs(mode_sum / q_mode(mode_ev) - 1) < 1e-10

# Enumeration against transfer matrix, and the vacancy balance z<F> = <N>
small_weight = z ** small_n
assert abs(math.log(small_weight.sum()) - log_partition(4, z)) < 1e-9
small_mean = np.average(small_n, weights=small_weight)
small_free = np.average(small_vacant, weights=small_weight)
assert abs(z * small_free - small_mean) < 1e-9
assert abs(small_mean - mean_dimers(4, z)) < 1e-5


def simulate(bonds, sites, z, blocks, steps, seed):
    """Return block averages of N and N**2, and accepted insertion share."""
    rand = random.Random(seed).random
    total_bonds = len(bonds)
    filled, dimers, averages = [False] * sites, [], []
    tried = accepted = 0
    for block in range(blocks + 1):
        first = second = 0
        for _ in range(steps):
            n = len(dimers)
            if rand() < 0.5:
                tried += 1
                b = int(rand() * total_bonds)
                i, j = bonds[b]
                if not (filled[i] or filled[j]):
                    if rand() < z * total_bonds / (n + 1):
                        filled[i] = filled[j] = True
                        dimers.append(b)
                        accepted += 1
            elif n:
                k = int(rand() * n)
                if rand() < n / (z * total_bonds):
                    i, j = bonds[dimers[k]]
                    filled[i] = filled[j] = False
                    dimers[k] = dimers[-1]
                    dimers.pop()
            n = len(dimers)
            first += n
            second += n * n
        if block:
            averages.append((first / steps, second / steps))
    return np.array(averages), accepted / tried


length = 8
surface = torus(length)
B8, M8 = len(surface), length ** 2
exact_mean = mean_dimers(length, z)
h = 1e-2
exact_var = (log_partition(length, z * math.exp(h))
             + log_partition(length, z * math.exp(-h))
             - 2 * log_partition(length, z)) / h ** 2
blocks, block_steps = 40, 40000
samples, accepted_share = simulate(surface, M8, z, blocks, block_steps, 7)
mc_mean, mc_square = samples.mean(axis=0)
error_mean, error_square = samples.std(axis=0, ddof=1) / math.sqrt(blocks)
assert abs(mc_mean - exact_mean) < 5 * error_mean
assert abs(mc_square - exact_var - exact_mean ** 2) < 5 * error_square
assert error_mean < 0.01 * exact_mean

# Sizes of effects left out of the example
contact_ev = 0.02
repelled = small_weight * np.exp(-contact_ev * small_contacts / kt_ev)
theta_repelled = 2 * np.average(small_n, weights=repelled) / 16
shift = math.exp(0.1 / kt_ev)
soft_factor = (q_mode(mode_ev / 2) / q_mode(mode_ev)) ** 5
bend_factor = q_mode(bend_ev) ** 2
sticking = 1e-3
flux = pressure_pa / math.sqrt(
    2 * math.pi * 44 * const.atomic_mass * const.k * temperature)
hits = flux * (spacing_nm * 1e-9) ** 2 / 2
lifetime_ms = 1e3 * z / (sticking * hits)

theta = 2 * exact_mean / M8
density = exact_mean / (M8 * spacing_nm ** 2)
n_now = round(exact_mean)
print(f"3x4 patch: bonds {patch_bonds}, configurations {patch_states}")
print("2x2 square: configurations with N=0,1,2:", square_counts.tolist())
print("2x2, z=1, correct rule, P(N):", np.round(square_good, 4).tolist())
print("2x2, z=1, max(N,1) rule, P(N):", np.round(square_bad, 4).tolist())
print("4x4 torus: configurations by N:", counts.tolist())
print(f"Temperature {temperature:.0f} K; pressure {pressure_torr:.1f} Torr")
print(f"Thermal energy kT {kt_ev:.5f} eV")
print(f"Site spacing {spacing_nm:.2f} nm; C-O length {bond_nm:.3f} nm")
print(f"Adsorption energy (illustrative input) {binding_ev:.2f} eV")
print(f"Energy of each of five surface modes {mode_ev:.3f} eV")
print(f"Thermal wavelength {wavelength * bohr * 1e9:.5f} nm")
print(f"Rotational partition function {q_rot:.1f}")
print(f"Partition function of one surface mode {q_mode(mode_ev):.4f}")
print(f"Gas fugacity exp(beta mu), no internal vibrations {fugacity:.4e}")
print(f"Activity per bond z {z:.4f}")
print(f"8x8 torus: sites M {M8}, bonds B {B8}")
print(f"Exact mean N {exact_mean:.4f}; exact variance {exact_var:.4f}")
print(f"Monte Carlo mean N {mc_mean:.4f} +/- {error_mean:.4f}")
print(f"Monte Carlo steps after burn-in {blocks * block_steps}")
print(f"Accepted share of insertion attempts {accepted_share:.4f}")
print(f"Mean vacant bonds F = N/z {exact_mean / z:.4f}")
print(f"Ratio zB/(N+1) at N={n_now}: {z * B8 / (n_now + 1):.4f}")
print(f"Metropolis insertion at N={n_now}, vacant bond: "
      f"{metropolis(z * B8 / (n_now + 1)):.4f}")
print(f"Metropolis deletion from N={n_now + 1}: "
      f"{metropolis((n_now + 1) / (z * B8)):.4f}")
print(f"Site coverage {theta:.4f}")
print(f"Dimer density {density:.4f} nm^-2 = {density / 100:.6f} angstrom^-2")
print(f"Coverage, M for B in both acceptances {coverage(8, z * M8 / B8):.4f}")
print(f"Coverage on 4x4 torus {2 * small_mean / 16:.4f}")
print(f"Coverage on 10x10 torus {coverage(10, z):.4f}")
print(f"4x4 coverage with {contact_ev:.2f} eV repulsion per contact "
      f"{theta_repelled:.4f}")
print(f"Factor in z for 0.1 eV stronger binding {shift:.3f}")
print(f"Coverage, binding 0.1 eV weaker {coverage(8, z / shift):.4f}")
print(f"Coverage, binding 0.1 eV stronger {coverage(8, z * shift):.4f}")
print(f"Factor in z if surface mode energies are halved {soft_factor:.3f}")
print(f"Coverage with halved mode energies {coverage(8, z * soft_factor):.4f}")
print(f"Gas bending-mode energy (rough input) {bend_ev:.3f} eV")
print(f"Partition function of two gas bends {bend_factor:.4f}")
print(f"Coverage if bends freeze on adsorption "
      f"{coverage(8, z / bend_factor):.4f}")
print(f"Gas hits per bond area {hits:.4e} s^-1")
print(f"Assumed sticking probability on a vacant bond {sticking:.1e}")
print(f"Mean residence time of a dimer {lifetime_ms:.3f} ms")
print("checks complete")
```

It prints:

```
3x4 patch: bonds 17, configurations 823
2x2 square: configurations with N=0,1,2: [1, 4, 2]
2x2, z=1, correct rule, P(N): [0.1429, 0.5714, 0.2857]
2x2, z=1, max(N,1) rule, P(N): [0.1111, 0.4444, 0.4444]
4x4 torus: configurations by N: [1, 32, 400, 2496, 8256, 14208, 11648, 3712, 272]
Temperature 500 K; pressure 1.0 Torr
Thermal energy kT 0.04309 eV
Site spacing 0.30 nm; C-O length 0.116 nm
Adsorption energy (illustrative input) 1.10 eV
Energy of each of five surface modes 0.020 eV
Thermal wavelength 0.01177 nm
Rotational partition function 443.8
Partition function of one surface mode 2.6929
Gas fugacity exp(beta mu), no internal vibrations 7.0958e-14
Activity per bond z 1.2291
8x8 torus: sites M 64, bonds B 128
Exact mean N 21.3893; exact variance 4.5617
Monte Carlo mean N 21.3665 +/- 0.0215
Monte Carlo steps after burn-in 1600000
Accepted share of insertion attempts 0.1363
Mean vacant bonds F = N/z 17.4021
Ratio zB/(N+1) at N=21: 7.1512
Metropolis insertion at N=21, vacant bond: 1.0000
Metropolis deletion from N=22: 0.1398
Site coverage 0.6684
Dimer density 3.7134 nm^-2 = 0.037134 angstrom^-2
Coverage, M for B in both acceptances 0.5602
Coverage on 4x4 torus 0.6722
Coverage on 10x10 torus 0.6684
4x4 coverage with 0.02 eV repulsion per contact 0.4718
Factor in z for 0.1 eV stronger binding 10.185
Coverage, binding 0.1 eV weaker 0.2736
Coverage, binding 0.1 eV stronger 0.8923
Factor in z if surface mode energies are halved 18.525
Coverage with halved mode energies 0.9221
Gas bending-mode energy (rough input) 0.083 eV
Partition function of two gas bends 1.3701
Coverage if bends freeze on adsorption 0.6215
Gas hits per bond area 1.0657e+05 s^-1
Assumed sticking probability on a vacant bond 1.0e-03
Mean residence time of a dimer 11.533 ms
checks complete
```
